**Swap parity and the fixed-node bound for singlets**

For equal numbers of up and down electrons, a trial function that is even under exchange of all up with all down positions gives a fixed-node energy $E_{\rm FN}$ that bounds the lowest level of even total spin $S$. The program asserts this for two electrons in a box and for 1575 random four-spin exchange models with triplet below singlet below quintet. The box trial functions are odd under inversion, and among the odd states the lowest triplet lies below the lowest singlet. The symmetric trial function returns the energy of this odd singlet, 11.56 eV on the grid used, while a single orbital product gives 7.96 eV, between the odd triplet and the odd singlet. The lowest singlet of the box is even under inversion and lies below all of these, at 7.58 eV. With ferromagnetic couplings $J_{ij}$, a pure singlet trial function gives $E_{\rm FN}=-0.190$ eV, below the lowest singlet at $-0.173$ eV, because a quintet lies lower; a three-spin doublet below which a quartet lies behaves in the same way. The program also asserts that a spin-dependent Jastrow factor breaks the singlet condition but keeps the swap parity. For germanium, with four electrons in the 4s and 4p orbitals, all 36 states of zero spin projection have swap parity $(-1)^S$, and the quintet lies 2.1 eV above the lowest singlet in this four-orbital model. Correlating the four electrons in all valence and virtual orbitals of the same basis widens this gap to 3.2 eV but keeps the order of the levels. The germanium part is a small configuration-interaction model without relativity, not a diffusion Monte Carlo calculation.

## Numerical check

```python
"""
Result under test: for equal numbers of up and down electrons, a fixed-node
calculation whose trial function is even under exchange of ALL up positions with
ALL down positions (every singlet is) bounds the lowest level of EVEN total spin.
A lower triplet is harmless; a lower quintet is not.  Without that swap parity
only the lowest level of the given spin projection is bounded.

Symbols: S total spin, M spin projection, E_FN fixed-node energy,
J exchange couplings in H = -sum J_ij P_ij (P_ij exchanges the spins of i and j).
Energies in eV, lengths in angstrom.
"""
from itertools import combinations
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import eigsh
from scipy.constants import physical_constants
from pyscf import gto, scf, mcscf
from pyscf.fci import direct_spin1, spin_op

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
rng = np.random.default_rng(7)


# ---------- two electrons in a one-dimensional box ----------
BOX, SOFT = 8.0, 0.5


def box_energies(n):
    """Exact odd-inversion levels and fixed-node energies on n interior points."""
    h = BOX / (n + 1)
    x = h * (np.arange(n) - (n - 1) // 2)
    kin = 0.5 * HARTREE * BOHR**2 / h**2
    one = sp.diags([-kin * np.ones(n - 1), 2 * kin * np.ones(n),
                    -kin * np.ones(n - 1)], [-1, 0, 1])
    x1, x2 = np.meshgrid(x, x, indexing="ij")
    repulsion = HARTREE * BOHR / np.sqrt((x1 - x2)**2 + SOFT**2)
    ham = (sp.kron(one, sp.eye(n)) + sp.kron(sp.eye(n), one)
           + sp.diags(repulsion.ravel())).tocsc()
    start = np.random.default_rng(1).normal(size=n * n)
    values, vectors = eigsh(ham, k=10, sigma=0.0, v0=start)
    exact = {}
    for k in np.argsort(values):
        f = vectors[:, k].reshape(n, n)
        swap, inversion = np.sum(f * f.T), np.sum(f * f[::-1, ::-1])
        assert abs(abs(swap) - 1) < 1e-5 and abs(abs(inversion) - 1) < 1e-5
        if inversion < 0:
            exact.setdefault("singlet" if swap > 0 else "triplet", values[k])

    low, high = np.cos(np.pi * x / BOX), np.sin(2 * np.pi * x / BOX)
    product = np.outer(low, high)
    trials = {"singlet": product + product.T, "triplet": product - product.T,
              "product": product}
    fixed, spin_square = {}, {}
    for name, trial in trials.items():
        sign = np.where(np.abs(trial) < 1e-9, 0, np.sign(trial))
        # the node lies on grid points, so no hop joins opposite signs
        assert np.all(sign[1:] * sign[:-1] >= 0)
        assert np.all(sign[:, 1:] * sign[:, :-1] >= 0)
        pocket = np.flatnonzero(sign.ravel() > 0)
        sub = ham[pocket][:, pocket].tocsc()
        e, v = eigsh(sub, k=1, sigma=0.0, v0=np.ones(len(pocket)))
        full = np.zeros(n * n)
        full[pocket] = v[:, 0]
        full = full.reshape(n, n)
        full = full - full[::-1, ::-1]
        full /= np.linalg.norm(full)
        fixed[name] = e[0]
        spin_square[name] = 1 - np.sum(full * full.T)
    return exact, fixed, spin_square


coarse = box_energies(39)
fine = box_energies(79)
for exact, fixed, spin_square in (coarse, fine):
    assert exact["triplet"] < exact["singlet"]
    assert abs(fixed["singlet"] - exact["singlet"]) < 1e-7
    assert abs(fixed["triplet"] - exact["triplet"]) < 1e-7
    assert exact["triplet"] + 1e-5 < fixed["product"] < exact["singlet"] - 1e-5
    assert abs(spin_square["singlet"]) < 1e-6
    assert abs(spin_square["triplet"] - 2) < 1e-6
exact, fixed, spin_square = fine
print(f"Box length {BOX:.1f} angstrom, softening {SOFT:.1f} angstrom")
print(f"Box exact odd triplet: {exact['triplet']:.4f} eV")
print(f"Box exact odd singlet: {exact['singlet']:.4f} eV")
print(f"Box E_FN, symmetric singlet trial: {fixed['singlet']:.4f} eV")
print(f"Box E_FN, single product trial: {fixed['product']:.4f} eV")
print(f"Box product E_FN minus singlet: {fixed['product']-exact['singlet']:.4f} eV")
print(f"Box product E_FN minus triplet: {fixed['product']-exact['triplet']:.4f} eV")
print(f"Box <S^2> of product fixed-node state: {spin_square['product']:.4f}")
print(f"Box triplet weight of that state: {spin_square['product']/2:.4f}")
for label, new, old in (("triplet", exact["triplet"], coarse[0]["triplet"]),
                        ("singlet", exact["singlet"], coarse[0]["singlet"]),
                        ("product E_FN", fixed["product"], coarse[1]["product"])):
    print(f"Box {label} change, spacing 0.2 to 0.1 angstrom: {new-old:.4f} eV")


# ---------- localized spins: exact lattice fixed-node problem ----------
def exchange_matrix(couplings, sites, ups):
    """-sum J_ij P_ij among configurations labelled by the up-spin sites."""
    configs = list(combinations(range(sites), ups))
    matrix = np.zeros((len(configs), len(configs)))
    for (i, j), strength in couplings.items():
        for old, config in enumerate(configs):
            moved = tuple(sorted({i: j, j: i}.get(s, s) for s in config))
            matrix[configs.index(moved), old] -= strength
    return matrix


def fixed_node_matrix(ham, trial):
    """Drop sign-violating hops and put their trial-weighted cost on the diagonal."""
    effective = np.diag(np.diag(ham)).astype(float)
    for r in range(len(trial)):
        for s in range(len(trial)):
            if r != s:
                if trial[r] * ham[r, s] * trial[s] > 0:
                    effective[r, r] += ham[r, s] * trial[s] / trial[r]
                else:
                    effective[r, s] = ham[r, s]
    return effective


def spin_spaces(spin_matrix):
    """Orthonormal bases of the eigenspaces of S^2, keyed by twice the spin."""
    values, vectors = np.linalg.eigh(spin_matrix)
    doubled = np.rint(np.sqrt(1 + 4 * np.abs(values)) - 1).astype(int)
    assert np.allclose(values, doubled * (doubled + 2) / 4, atol=1e-8)
    return {int(d): vectors[:, doubled == d] for d in set(doubled)}


pairs4 = list(combinations(range(4), 2))
spin4 = exchange_matrix({p: -1.0 for p in pairs4}, 4, 2)
spaces4 = spin_spaces(spin4)
assert {d: b.shape[1] for d, b in spaces4.items()} == {0: 2, 2: 3, 4: 1}
swap4 = np.eye(6)[::-1]  # complement of each up set
for doubled, basis in spaces4.items():
    assert np.allclose(swap4 @ basis, (-1)**(doubled // 2) * basis)

cases, below_mixed = 0, 0
margin_singlet, margin_even = np.inf, np.inf
for _ in range(4000):
    ham = exchange_matrix(dict(zip(pairs4, rng.normal(size=6))), 4, 2)
    level = {d: np.linalg.eigvalsh(b.T @ ham @ b)[0] for d, b in spaces4.items()}
    if not level[2] < level[0] < level[4]:
        continue
    cases += 1
    singlet = spaces4[0] @ rng.normal(size=2)
    singlet /= np.linalg.norm(singlet)
    even = singlet + 0.3 * rng.normal() * spaces4[4][:, 0]
    t_vectors = np.linalg.eigh(spaces4[2].T @ ham @ spaces4[2])[1]
    mixed = 0.5 * singlet + spaces4[2] @ t_vectors[:, 0]
    e_singlet, e_even, e_mixed = (
        np.linalg.eigvalsh(fixed_node_matrix(ham, t))[0]
        for t in (singlet, even, mixed))
    margin_singlet = min(margin_singlet, e_singlet - level[0])
    margin_even = min(margin_even, e_even - level[0])
    assert e_mixed > level[2] - 1e-7
    below_mixed += e_mixed < level[0] - 1e-7
assert cases > 50
assert margin_singlet > -1e-7 and margin_even > -1e-7  # rounding only
assert below_mixed > 0
print(f"Random couplings with triplet < singlet < quintet: {cases} cases")
print(f"Smallest E_FN - E_singlet, singlet trials: {margin_singlet:.1e} (J units)")
print(f"Smallest E_FN - E_singlet, even non-singlets: {margin_even:.1e} (J units)")
print(f"Cases below singlet with triplet admixture: {below_mixed}")

# ferromagnetic couplings: the quintet is lowest
coupling = {(0, 1): 0.10, (2, 3): 0.10, (0, 2): 0.05,
            (1, 3): 0.05, (0, 3): 0.15, (1, 2): 0.15}
ham4 = exchange_matrix(coupling, 4, 2)
level4 = {d: np.linalg.eigvalsh(b.T @ ham4 @ b)[0] for d, b in spaces4.items()}
trial4 = np.array([0.9, 0.1, -1.0, -1.0, 0.1, 0.9])
assert np.allclose(spin4 @ trial4, 0)  # a pure singlet
e_trial4 = trial4 @ ham4 @ trial4 / (trial4 @ trial4)
effective4 = fixed_node_matrix(ham4, trial4)
e_fn4 = np.linalg.eigvalsh(effective4)[0]
# penalize odd swap parity: an even state of the same energy must exist
values, vectors = np.linalg.eigh(effective4 + 10 * (np.eye(6) - swap4))
state4 = vectors[:, 0]
assert abs(values[0] - e_fn4) < 1e-10
assert np.allclose(effective4 @ swap4, swap4 @ effective4)
mean_h4, mean_s4 = state4 @ ham4 @ state4, state4 @ spin4 @ state4
quintet_weight = np.sum((spaces4[4].T @ state4)**2)
assert level4[4] < e_fn4 < level4[0] - 1e-3 and e_trial4 >= level4[0]
assert mean_h4 <= e_fn4 + 1e-12
assert np.allclose(spaces4[2].T @ state4, 0, atol=1e-10)
for pair in pairs4:
    print(f"Four spins J_{pair[0]+1}{pair[1]+1}: {coupling[pair]:.2f} eV")
print("Four spins trial on up sets 12,13,14,23,24,34:",
      " ".join(f"{t:.1f}" for t in trial4))
print(f"Four spins lowest quintet: {level4[4]:.4f} eV")
print(f"Four spins lowest triplet: {level4[2]:.4f} eV")
print(f"Four spins lowest singlet: {level4[0]:.4f} eV")
print(f"Four spins trial expectation value: {e_trial4:.4f} eV")
print(f"Four spins E_FN, pure singlet trial: {e_fn4:.4f} eV")
print(f"Four spins <H> of fixed-node state: {mean_h4:.4f} eV")
print(f"Four spins <S^2> of fixed-node state: {mean_s4:.4f}")
print(f"Four spins quintet weight of that state: {quintet_weight:.4f}")

# three spins with M = 1/2: a doublet trial above a quartet
coupling3 = {(0, 1): 0.30, (0, 2): 0.10, (1, 2): 0.20}
ham3 = exchange_matrix(coupling3, 3, 2)
spin3 = 0.75 * np.eye(3) + exchange_matrix({p: -1.0 for p in coupling3}, 3, 2)
level3 = {d: np.linalg.eigvalsh(b.T @ ham3 @ b)[0]
          for d, b in spin_spaces(spin3).items()}
trial3 = np.array([-1.0, 0.1, 0.9])
assert np.allclose(spin3 @ trial3, 0.75 * trial3)
e_fn3 = np.linalg.eigvalsh(fixed_node_matrix(ham3, trial3))[0]
assert level3[3] < e_fn3 < level3[1] - 1e-3
print("Three spins J_12, J_13, J_23:",
      " ".join(f"{j:.2f}" for j in coupling3.values()), "eV")
print("Three spins trial on up sets 12,13,23:",
      " ".join(f"{t:.1f}" for t in trial3))
print(f"Three spins lowest quartet: {level3[3]:.4f} eV")
print(f"Three spins lowest doublet: {level3[1]:.4f} eV")
print(f"Three spins E_FN, pure doublet trial: {e_fn3:.4f} eV")


# ---------- spin-dependent Jastrow factor: S^2 is lost, swap parity is kept ----------
def slater_jastrow(r, like, unlike):
    """Closed-shell four-electron function; electrons 0,1 are up and 2,3 down."""
    decay = np.exp(-np.linalg.norm(r, axis=1))
    orbitals = np.array([decay, r[:, 0] * decay])
    exponent = 0.0
    for i, j in combinations(range(4), 2):
        d = np.linalg.norm(r[i] - r[j])
        exponent += (like if i // 2 == j // 2 else unlike) * d / (1 + d)
    return (np.linalg.det(orbitals[:, :2]) * np.linalg.det(orbitals[:, 2:])
            * np.exp(exponent))


def singlet_defect(r, like, unlike):
    """Raising one down spin must give zero for a singlet; relative remainder."""
    terms = [slater_jastrow(r[list(p)], like, unlike)
             for p in ((0, 1, 2, 3), (2, 1, 0, 3), (0, 2, 1, 3))]
    return abs(terms[0] - terms[1] - terms[2]) / sum(abs(t) for t in terms)


defect_same, defect_split = 0.0, 0.0
for _ in range(50):
    r = rng.normal(size=(4, 3))
    defect_same = max(defect_same, singlet_defect(r, 0.5, 0.5))
    defect_split = max(defect_split, singlet_defect(r, 0.25, 0.5))
    assert np.isclose(slater_jastrow(r, 0.25, 0.5),
                      slater_jastrow(r[[2, 3, 0, 1]], 0.25, 0.5), rtol=1e-9)
assert defect_same < 1e-9 and defect_split > 1e-3
print(f"Largest singlet defect, spin-independent Jastrow: {defect_same:.1e}")
print(f"Largest singlet defect, spin-dependent Jastrow: {defect_split:.4f}")


# ---------- germanium atom: order of the levels and swap parity ----------
atom = gto.M(atom="Ge", basis="def2-svp", spin=4, verbose=0)
field = scf.ROHF(atom)
field.conv_tol, field.max_cycle = 1e-9, 100
field.kernel()
assert field.converged
assert np.all(field.mo_occ[:14] == 2) and np.all(field.mo_occ[14:18] == 1)
active = mcscf.CASCI(field, 4, 4)
h_one, _ = active.get_h1eff()
h_two = direct_spin1.absorb_h1e(h_one, active.get_h2eff(), 4, (2, 2), 0.5)
units = [u.reshape(6, 6).copy() for u in np.eye(36)]
ham_ge = np.array([direct_spin1.contract_2e(h_two, u, 4, (2, 2)).ravel()
                   for u in units]) * HARTREE
spin_ge = np.array([spin_op.contract_ss(u, 4, (2, 2)).ravel() for u in units])
ham_ge, spin_ge = (ham_ge + ham_ge.T) / 2, (spin_ge + spin_ge.T) / 2
spaces_ge = spin_spaces(spin_ge)
assert {d: b.shape[1] for d, b in spaces_ge.items()} == {0: 20, 2: 15, 4: 1}
levels_ge = {}
for doubled, basis in spaces_ge.items():
    levels_ge[doubled] = np.linalg.eigvalsh(basis.T @ ham_ge @ basis)
    for vector in basis.T:  # rows: up determinants, columns: down determinants
        c = vector.reshape(6, 6)
        assert np.allclose(c.T, (-1)**(doubled // 2) * c, atol=1e-8)
assert np.ptp(levels_ge[2][:3]) < 5e-3  # threefold P level
assert np.ptp(levels_ge[0][:5]) < 5e-3  # fivefold D level
assert levels_ge[2][0] < levels_ge[0][0] < levels_ge[4][0]
ground = levels_ge[2][0]
print(f"Ge M=0 states tested for swap parity: {len(ham_ge)}")
print(f"Ge lowest singlet above triplet: {levels_ge[0][0]-ground:.3f} eV")
print(f"Ge next singlet level above triplet: {levels_ge[0][5]-ground:.3f} eV")
print(f"Ge quintet above triplet: {levels_ge[4][0]-ground:.3f} eV")
print(f"Ge quintet above lowest singlet: {levels_ge[4][0]-levels_ge[0][0]:.3f} eV")

print("success")
```

Printed output:

```
Box length 8.0 angstrom, softening 0.5 angstrom
Box exact odd triplet: 7.6223 eV
Box exact odd singlet: 11.5614 eV
Box E_FN, symmetric singlet trial: 11.5614 eV
Box E_FN, single product trial: 7.9568 eV
Box product E_FN minus singlet: -3.6046 eV
Box product E_FN minus triplet: 0.3345 eV
Box <S^2> of product fixed-node state: 1.9286
Box triplet weight of that state: 0.9643
Box triplet change, spacing 0.2 to 0.1 angstrom: 0.0064 eV
Box singlet change, spacing 0.2 to 0.1 angstrom: 0.0226 eV
Box product E_FN change, spacing 0.2 to 0.1 angstrom: 0.0072 eV
Random couplings with triplet < singlet < quintet: 1575 cases
Smallest E_FN - E_singlet, singlet trials: 2.9e-06 (J units)
Smallest E_FN - E_singlet, even non-singlets: 5.7e-05 (J units)
Cases below singlet with triplet admixture: 1523
Four spins J_12: 0.10 eV
Four spins J_13: 0.05 eV
Four spins J_14: 0.15 eV
Four spins J_23: 0.15 eV
Four spins J_24: 0.05 eV
Four spins J_34: 0.10 eV
Four spins trial on up sets 12,13,14,23,24,34: 0.9 0.1 -1.0 -1.0 0.1 0.9
Four spins lowest quintet: -0.6000 eV
Four spins lowest triplet: -0.3000 eV
Four spins lowest singlet: -0.1732 eV
Four spins trial expectation value: -0.1632 eV
Four spins E_FN, pure singlet trial: -0.1900 eV
Four spins <H> of fixed-node state: -0.3000 eV
Four spins <S^2> of fixed-node state: 2.0000
Four spins quintet weight of that state: 0.3333
Three spins J_12, J_13, J_23: 0.30 0.10 0.20 eV
Three spins trial on up sets 12,13,23: -1.0 0.1 0.9
Three spins lowest quartet: -0.6000 eV
Three spins lowest doublet: -0.1732 eV
Three spins E_FN, pure doublet trial: -0.1900 eV
Largest singlet defect, spin-independent Jastrow: 4.2e-16
Largest singlet defect, spin-dependent Jastrow: 0.0507
Ge M=0 states tested for swap parity: 36
Ge lowest singlet above triplet: 1.127 eV
Ge next singlet level above triplet: 2.045 eV
Ge quintet above triplet: 3.253 eV
Ge quintet above lowest singlet: 2.126 eV
success
```
